# March-Dollase function: normalisation and peak density

For a film with a fibre texture, the March-Dollase function gives the density of one crystal axis at tilt $a$ from the film normal:

$$W(a)=\left(r^2\cos^2 a+\frac{\sin^2 a}{r}\right)^{-3/2},\qquad r>0 .$$

This page derives three statements about it:

- The average of $W$ over the hemisphere of directions is one for every $r>0$.
- The density at the film normal is $W(0)=r^{-3}$, which is the maximum for $r<1$.
- The density in the film plane is $W(\pi/2)=r^{3/2}$, which is the maximum for $r>1$.

It then connects $W$ to the intensity of a reflection. In a cubic film such as TiN this step needs care, because a reflection collects several equivalent axes.

## 1. Premises and conventions

**Marked axis.** Each crystallite carries one marked axis, the normal of a chosen set of lattice planes. The axis has no sign, so its direction is described on the upper hemisphere by the tilt $0\le a\le\pi/2$ from the film normal $z$ and by an azimuth $\varphi$.

**Density.** $W$ is a volume-weighted density in multiples of the random density. The hemisphere has solid angle $2\pi$, so the volume fraction with its marked axis in $d\Omega$ is $W\,d\Omega/(2\pi)$. The density does not depend on $\varphi$. With $d\Omega=\sin a\,da\,d\varphi$, integration over $\varphi$ gives the fraction between $a$ and $a+da$:

$$dV=W(a)\sin a\,da .$$

An untextured film has $W=1$. With $u=\cos a$, the hemisphere average is

$$\langle W\rangle=\int_0^{\pi/2}W\sin a\,da=\int_0^1 W\,du .$$

**March construction.** Start from an untextured reference state. Let the planes perpendicular to the marked axes follow the linear, volume-preserving map

$$\mathbf x'=F\mathbf x,\qquad F=\mathrm{diag}\left(r^{-1/2},\,r^{-1/2},\,r\right),\qquad \det F=1 .$$

For $r<1$ the map shortens lengths along $z$ and stretches them in the plane. Here it serves as a construction that defines a family of densities with one parameter. Using the family for a deposited film assumes the form of $W$, and makes no assumption that the film was compressed.

## 2. How the map tilts a plane normal

A plane in the reference state satisfies $\mathbf n_0\cdot\mathbf x=d$. Inserting $\mathbf x=F^{-1}\mathbf x'$ gives

$$\mathbf n_0\cdot F^{-1}\mathbf x'=\left(F^{-T}\mathbf n_0\right)\cdot\mathbf x'=d .$$

The new normal $\mathbf n$ is therefore parallel to $F^{-T}\mathbf n_0$. Conversely, $\mathbf n_0$ is parallel to $F^{T}\mathbf n$. For $\mathbf n=(\sin a\cos\varphi,\ \sin a\sin\varphi,\ \cos a)$ this reads

$$F^T\mathbf n=\left(r^{-1/2}\sin a\cos\varphi,\ r^{-1/2}\sin a\sin\varphi,\ r\cos a\right).$$

Both lateral components carry the same factor, so the azimuth is unchanged. The squared length of this vector is

$$Q(a)=r^2\cos^2 a+\frac{\sin^2 a}{r},$$

which is positive for every tilt. Dividing the $z$ component by the length gives the cosine of the original tilt $a_0$:

$$u_0=\cos a_0=\frac{r\cos a}{\sqrt{Q(a)}} .$$

The ratio of lateral to axial components gives the equivalent form

$$\tan a_0=r^{-3/2}\tan a .$$

Thus $a_0$ increases with $a$, and the map keeps the order of the tilts. For $r<1$ and a tilt strictly between $0$ and $\pi/2$, it also gives $a<a_0$: the normals move towards the film normal.

## 3. From the tilt map to the density

Since the map keeps the order of tilts and preserves volume, the crystallites now tilted by less than $a$ are those that started with a tilt below $a_0$, and they hold the same volume fraction as before. In the untextured reference state this fraction is

$$\int_0^{a_0}\sin a'\,da'=1-\cos a_0=1-u_0 .$$

In the final state the same fraction is an integral over $W$. Written with the cosine as variable, the balance is

$$\int_u^1 W\,du'=1-u_0(u).$$

Differentiating both sides with respect to $u$ gives $-W=-du_0/du$, hence

$$W=\frac{du_0}{du}.$$

To evaluate the derivative, write $Q$ in terms of $u$:

$$Q=\frac1r+\left(r^2-\frac1r\right)u^2,\qquad \frac{dQ}{du}=2u\left(r^2-\frac1r\right).$$

The product rule applied to $u_0=ru\,Q^{-1/2}$ gives

$$\frac{du_0}{du}=rQ^{-1/2}-\frac{ru}{2}Q^{-3/2}\frac{dQ}{du}
=rQ^{-3/2}\left[Q-u^2\left(r^2-\frac1r\right)\right].$$

The square bracket equals $1/r$, because the terms in $u^2$ cancel. The prefactor $r$ cancels against it, leaving

$$W=Q^{-3/2}=\left(r^2\cos^2 a+\frac{\sin^2 a}{r}\right)^{-3/2}.$$

This is the March-Dollase function, with its exponent and its prefactor of one fixed by the construction.

## 4. Normalisation

Since $W=du_0/du$, the hemisphere average is a difference of end values:

$$\langle W\rangle=\int_0^1\frac{du_0}{du}\,du=u_0(1)-u_0(0).$$

At $u=1$, $Q=r^2$ and $u_0=r/r=1$. At $u=0$, $Q=1/r$ is finite and $u_0=0$. Therefore

$$\boxed{\langle W\rangle=1\quad\text{for every } r>0.}$$

The result can also be obtained from the formula alone, without the construction. Set $A=1/r$ and $B=r^2-1/r$. On $0\le u\le1$ the quantity $A+Bu^2$ lies between the positive values $1/r$ and $r^2$, so the integrand has no singularity. Differentiation confirms the antiderivative:

$$\frac{d}{du}\,\frac{u}{A\sqrt{A+Bu^2}}=\frac{(A+Bu^2)-Bu^2}{A\,(A+Bu^2)^{3/2}}=(A+Bu^2)^{-3/2}.$$

Inserting the limits gives

$$\int_0^1(A+Bu^2)^{-3/2}du=\frac{1}{A\sqrt{A+B}}=\frac{1}{(1/r)\,r}=1 .$$

The weight $\sin a$ belongs to this statement. It comes from the solid angle, and the numerical section shows what happens when it is left out.

## 5. Peak density

Direct insertion of the two end tilts gives

$$W(0)=(r^2)^{-3/2}=r^{-3},\qquad W(\pi/2)=\left(\frac1r\right)^{-3/2}=r^{3/2}.$$

To see which value is the maximum, differentiate $Q$:

$$\frac{dQ}{da}=2\sin a\cos a\left(\frac1r-r^2\right)=\frac{2\sin a\cos a\,(1-r^3)}{r}.$$

Between the end tilts, $\sin a\cos a$ is positive, so the sign is that of $1-r^3$. Since $W=Q^{-3/2}$ falls when $Q$ rises, three cases follow:

| Parameter | Course of $W$ from normal to plane | Maximum |
|---|---|---|
| $r<1$ | decreasing | $r^{-3}$ at the normal |
| $r=1$ | constant | 1 at every tilt |
| $r>1$ | increasing | $r^{3/2}$ in the plane |

The ratio of the end values is

$$\frac{W(0)}{W(\pi/2)}=r^{-9/2}.$$

A known density of the marked axis at the normal can be inverted directly as $r=W(0)^{-1/3}$. Differentiating $\ln W(0)=-3\ln r$ gives $dW(0)/W(0)=-3\,dr/r$. To first order, a small relative error of $r$ thus becomes three times as large in the density at the normal.

## 6. Angles and volume fractions for $r<1$

**Tilt of random density.** The condition $W=1$ means $Q=1$. With $u^2=\cos^2a$,

$$\frac1r+\left(r^2-\frac1r\right)u^2=1
\quad\Rightarrow\quad
u^2=\frac{1/r-1}{1/r-r^2}=\frac{1-r}{1-r^3}.$$

The factorisation $1-r^3=(1-r)(1+r+r^2)$ gives the crossing tilt $a_1$:

$$\cos a_1=\frac{1}{\sqrt{1+r+r^2}} .$$

For $r<1$ the density exceeds one at smaller tilts and lies below one at larger tilts.

**Half-maximum tilt.** The condition $W(a_h)=r^{-3}/2$ is equivalent to $Q=2^{2/3}r^2$. Writing $Q=r^2+(1/r-r^2)\sin^2a$ gives

$$\sin^2 a_h=\frac{(2^{2/3}-1)\,r^3}{1-r^3}.$$

A solution requires the right side to be at most one. This means $2^{2/3}r^3\le1$, or $r\le2^{-2/9}$. For $r$ between this value and one, the density stays above half of its maximum at every tilt.

**Excess volume near the normal.** Section 3 gives the volume fraction inside a cone of half-angle $a$ as $1-u_0$. The untextured film has $1-u$ there. The excess $u-u_0$ grows as long as $W>1$ and shrinks once $W<1$, so it is largest at $a_1$. There $Q=1$ and $u_0=r\cos a_1$, which gives

$$\eta=(1-r)\cos a_1=\frac{1-r}{\sqrt{1+r+r^2}} .$$

The number $\eta$ is the fraction of the film volume that the texture adds to the cone $a<a_1$. By normalisation, the same fraction is missing outside it.

## 7. Expansion for weak texture

Let $\varepsilon=1-r$ and expand about the untextured film. To second order,

$$r^2=1-2\varepsilon+\varepsilon^2,\qquad \frac1r=1+\varepsilon+\varepsilon^2 .$$

Inserting these into $Q=r^2u^2+(1-u^2)/r$ gives

$$Q=1+\varepsilon(1-3u^2)+\varepsilon^2 .$$

With $(1+x)^{-3/2}=1-\tfrac32x+\tfrac{15}{8}x^2$ to second order in $x$,

$$W=1+\frac32\varepsilon(3u^2-1)+\varepsilon^2\left[\frac{15}{8}(3u^2-1)^2-\frac32\right]+O(\varepsilon^3).$$

The first-order term averages to zero over the hemisphere because $\int_0^1(3u^2-1)\,du=0$. The second-order term does so as well: $\int_0^1(3u^2-1)^2du=\tfrac95-2+1=\tfrac45$, and $\tfrac{15}{8}\cdot\tfrac45=\tfrac32$. Both agree with the normalisation.

## 8. From axis density to reflection intensity

Three further premises link the density to a diffraction measurement:

1. Scattering is kinematic. Each crystallite scatters once, and the intensities of different crystallites add.
2. The textured film and an untextured reference have the same illuminated volume, attenuation and instrument settings.
3. The rotation of a crystallite about its marked axis is uniformly distributed and independent of the tilt.

In a symmetric scan the scattering vector lies along the film normal. A reflection with nonzero structure factor then collects crystallites whose reflecting planes have their normal along $z$. Its intensity relative to the reference equals the density of that plane normal at $z$.

**One plane normal.** Let a plane normal $\mathbf k$ make the fixed angle $\alpha$ with the marked axis. Consider a small cap of directions around $z$. When $\mathbf k$ lies in this cap and the cap shrinks to a point, the tilt of the marked axis tends to $\alpha$. By premise 3, the probability that $\mathbf k$ falls in the cap at a given tilt is the same as in the reference. Since $W$ is continuous, the volume in the cap is multiplied by $W(\alpha)$. The density of $\mathbf k$ at $z$ is thus $W(\alpha)$.

**A family of equivalent planes.** If a reflection has $m$ equivalent unsigned plane normals at angles $\alpha_j$ from the marked axis, each contributes the share $1/m$ in the reference. The intensity factor is

$$P=\frac1m\sum_{j=1}^m W(\alpha_j).$$

**Cubic crystal with a marked $\langle111\rangle$ axis.** Take $[111]$ as the marked axis. The four $\{111\}$ normals are $[111]$ itself and three others, such as $[11\bar1]$, whose scalar product with it gives $|\cos\alpha|=1/3$. The three $\{100\}$ normals, which are also the normals of the 200 planes, have $\cos\alpha=1/\sqrt3$. Therefore

$$P_{111}=\frac14\left[r^{-3}+3\left(\frac{r^2}{9}+\frac{8}{9r}\right)^{-3/2}\right],\qquad
P_{200}=\left(\frac{r^2}{3}+\frac{2}{3r}\right)^{-3/2}.$$

For weak texture, the mean of $\cos^2\alpha_j$ is $1/3$ in both families: $(1+3/9)/4=1/3$ for $\{111\}$, and $1/3$ for each $\{100\}$ normal. The first-order term of Section 7 therefore vanishes. The mean of $(3\cos^2\alpha_j-1)^2$ is $(4+3\cdot\tfrac49)/4=\tfrac43$ for $\{111\}$ and zero for $\{100\}$, so that

$$P_{111}=1+\varepsilon^2+O(\varepsilon^3),\qquad P_{200}=1-\frac32\varepsilon^2+O(\varepsilon^3).$$

The density of the single marked axis at the normal responds to $\varepsilon$ in first order, while these two intensity factors respond in second order.

## 9. Numerical illustration: weakly textured TiN film

Compiled values list TiN in the rock salt structure (V. Krasnenko 2013), so the cubic angles of Section 8 apply. The film has $r=0.8$. The marked axis is assumed to be one $\langle111\rangle$ axis per crystallite, and the density is assumed to have the March-Dollase form. The results belong to this model film.

| Quantity | Formula | Value |
|---|---|---|
| Marked-axis density at the normal | $r^{-3}$ | 1.95 |
| Marked-axis density in the plane | $r^{3/2}$ | 0.716 |
| Ratio of the two | $r^{-9/2}$ | 2.73 |
| Tilt of random density | $a_1$ | 50.2° |
| Half-maximum tilt | $a_h$ | 51.7° |
| Excess volume fraction within $a_1$ | $\eta$ | 0.128 |
| Intensity factor of 111 | $P_{111}$ | 1.07 |
| Intensity factor of 200 | $P_{200}$ | 0.934 |

Numerical integration of $W\sin a$ from the normal to the plane gives 1, as the normalisation requires. Leaving out the weight $\sin a$ and averaging uniformly over the tilt angle gives 1.21 instead.

The cone $a<a_1$ holds a volume fraction of 0.488 in the textured film and 0.360 in the untextured one. Their difference is $\eta$.

In a symmetric scan, the intensity ratio of 111 to 200 changes by the factor $P_{111}/P_{200}=1.15$ relative to the untextured film. The factor $P_{111}$ is smaller than the marked-axis density at the normal because three of the four $\{111\}$ normals sit at the larger angle, where the density is 0.778. Treating $P_{111}$ as if it were $r^{-3}$ would return $r=0.977$ instead of the given 0.8, and so would make the texture look weaker than it is.